# The asymmetric catenary carrier profile in a PiN diode: test program

```python
"""Carrier profile in the base of a PiN diode under high injection.

Result under test, for -d <= x <= d (p+ anode at -d, n+ cathode at +d):
  n(x) = J tau/(2 q L) * [cosh(x/L)/sinh(d/L) - B sinh(x/L)/cosh(d/L)]
  minimum at x_m = L artanh(B tanh(d/L)),  B = (mu_n-mu_p)/(mu_n+mu_p)
J: current density, tau: high-injection lifetime, q: elementary charge,
L = sqrt(Da tau), Da = 2 Dn Dp/(Dn+Dp), D = mu kT/q.
The independent side solves the separate electron and hole currents as a
boundary-value problem; it never uses Da, L or the ambipolar equation.
Units inside the program: cm, s, V, A, K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson, solve_bvp
from scipy.optimize import brentq

q = constants.e
k_over_q = constants.k / constants.e
eps0_cm = constants.epsilon_0 / 100.0      # F/cm


class Catenary:
    """Closed-form profile for ideal emitters."""

    def __init__(self, mu_n, mu_p, tau, d, J, T=300.0):
        self.mu_n, self.mu_p, self.d, self.J = mu_n, mu_p, d, J
        self.vt = k_over_q * T
        self.Dn, self.Dp = mu_n * self.vt, mu_p * self.vt
        self.Da = 2 * self.Dn * self.Dp / (self.Dn + self.Dp)
        self.L = np.sqrt(self.Da * tau)
        self.delta = d / self.L
        self.B = (mu_n - mu_p) / (mu_n + mu_p)
        self.scale = J * tau / (2 * q * self.L)
        t = self.B * np.tanh(self.delta)
        self.x_min = self.L * np.arctanh(t)
        self.n_min = self.scale * np.sqrt(1 - t**2) / np.sinh(self.delta)

    def density(self, x):
        return self.scale * (np.cosh(x / self.L) / np.sinh(self.delta)
                             - self.B * np.sinh(x / self.L) / np.cosh(self.delta))

    def field(self, x):
        slope = self.scale / self.L * (
            np.sinh(x / self.L) / np.sinh(self.delta)
            - self.B * np.cosh(x / self.L) / np.cosh(self.delta))
        return ((self.J / q - (self.Dn - self.Dp) * slope)
                / ((self.mu_n + self.mu_p) * self.density(x)))


class TwoCurrentBase:
    """Numerical base: hole density and hole current, with neutrality.

    h_emitter: emitter recombination coefficient (cm^4/s), zero if ideal.
    mu_drag: electron-hole drag mobility, used only with donors = 0.
    """

    def __init__(self, mu_n, mu_p, tau, d, J, T=300.0, donors=0.0,
                 h_emitter=0.0, radiative=0.0, auger=0.0,
                 mu_drag=np.inf, start=None):
        self.mu_n, self.mu_p, self.tau = mu_n, mu_p, tau
        self.d, self.J, self.vt = d, J, k_over_q * T
        self.donors, self.radiative, self.auger = donors, radiative, auger
        self.drag = J / (q * mu_drag)
        self.unit = J * tau / (2 * q * d)   # density unit for scaling

        def edges(left, right):
            p_l, p_r = left[0] * self.unit, right[0] * self.unit
            leak_l = q * h_emitter * p_l * (p_l + donors) / J
            leak_r = q * h_emitter * p_r * (p_r + donors) / J
            return np.array([left[1] - 1 + leak_l, right[1] - leak_r])

        s = np.linspace(-1, 1, 201)
        if start is None:
            guess = np.vstack([np.ones_like(s), (1 - s) / 2])
        else:
            guess = start.sol(s)
        result = solve_bvp(self.rates, edges, s, guess, tol=1e-8,
                           max_nodes=20000)
        assert result.success, result.message
        self.sol = result.sol
        self.s_min = brentq(
            lambda z: self.rates(z, self.sol(z))[0], -1, 1, xtol=1e-13)
        self.x_min = self.s_min * d
        self.n_min = float(self.density(self.x_min))

    def forces(self, y):
        p = y[0] * self.unit
        n = p + self.donors
        Jp = y[1] * self.J
        Jn = self.J - Jp
        a_n = Jn / (q * self.mu_n) + self.drag
        a_p = Jp / (q * self.mu_p) + self.drag
        return n, p, a_p, (a_n + a_p) / (n + p)

    def rates(self, s, y):
        n, p, a_p, field = self.forces(y)
        dp_dx = (p * field - a_p) / self.vt
        recomb = (2 * n * p / (self.tau * (n + p))
                  + self.radiative * n * p
                  + self.auger * n * p * (n + p) / 2)
        return np.array([dp_dx * self.d / self.unit,
                         -q * recomb * self.d / self.J])

    def density(self, x):
        return self.sol(np.asarray(x) / self.d)[0] * self.unit

    def field(self, x):
        return self.forces(self.sol(np.asarray(x) / self.d))[3]


# Rough typical values for a 4H-SiC diode of the 10 kV class
T = 300.0
mu_n, mu_p = 900.0, 110.0
tau, d, J = 1e-6, 50e-4, 20.0
um = 1e-4
x = np.linspace(-d, d, 4001)

# Closed form against the two-current solution in five regimes
cases = {
    "example": (mu_n, mu_p, tau),
    "equal": (500.0, 500.0, tau),
    "fast holes": (200.0, 800.0, tau),
    "thin": (mu_n, mu_p, 200e-6),
    "thick": (mu_n, mu_p, 0.2e-6),
}
exact, numeric = {}, {}
worst_profile = worst_position = 0.0
for name, (mn, mp, life) in cases.items():
    c = Catenary(mn, mp, life, d, J, T)
    b = TwoCurrentBase(mn, mp, life, d, J, T)
    exact[name], numeric[name] = c, b
    profile_error = np.max(np.abs(b.density(x) / c.density(x) - 1))
    position_error = abs(b.x_min - c.x_min) / d
    worst_profile = max(worst_profile, profile_error)
    worst_position = max(worst_position, position_error)
    assert profile_error < 1e-4, (name, profile_error)
    assert position_error < 1e-4, (name, position_error)
    assert abs(b.n_min / c.n_min - 1) < 1e-4
    assert np.max(np.abs(b.field(x) / c.field(x) - 1)) < 1e-3
    # mean density does not depend on the mobilities
    mean = simpson(b.density(x), x=x) / (2 * d)
    assert abs(mean / (J * life / (2 * q * d)) - 1) < 1e-5
    # charge on the anode side of the minimum
    left = quad(c.density, -d, c.x_min)[0]
    right = quad(c.density, c.x_min, d)[0]
    assert abs(left / (left + right) - mn / (mn + mp)) < 1e-7
    # shifted catenary
    shifted = c.n_min * np.cosh((x - c.x_min) / c.L)
    assert np.allclose(shifted, c.density(x), rtol=1e-9)

assert abs(numeric["equal"].x_min) < 1e-4 * d
assert numeric["fast holes"].x_min < 0 < numeric["example"].x_min
thin_limit = exact["thin"].B * d
thick_limit = exact["thick"].L / 2 * np.log(mu_n / mu_p)
assert abs(numeric["thin"].x_min / thin_limit - 1) < 0.01
assert abs(numeric["thick"].x_min / thick_limit - 1) < 0.01

ex, base = exact["example"], numeric["example"]
step = 1e-4 * d
slope_anode = (base.density(-d + step) - base.density(-d)) / step
slope_cathode = (base.density(d) - base.density(d - step)) / step
slope_ratio = -slope_anode / slope_cathode
assert abs(slope_ratio / (mu_n / mu_p) - 1) < 5e-3   # one-sided differences

# Neglected effects, with rough coefficients
donors, h_emitter = 3e14, 1e-14
radiative, auger = 1.5e-12, 7e-31
mu_drag = 2000.0
args = (mu_n, mu_p, tau, d, J, T)
doped = TwoCurrentBase(*args, donors=donors, start=base)
leaky = TwoCurrentBase(*args, h_emitter=h_emitter, start=base)
bright = TwoCurrentBase(*args, radiative=radiative, auger=auger, start=base)
together = TwoCurrentBase(*args, donors=donors, h_emitter=h_emitter,
                          radiative=radiative, auger=auger, start=leaky)
dragged = TwoCurrentBase(*args, mu_drag=mu_drag)
assert np.max(np.abs(dragged.density(x) / base.density(x) - 1)) < 1e-5
volt = simpson(base.field(x), x=x)
volt_drag = simpson(dragged.field(x), x=x)
assert volt_drag > volt

field = ex.field(x)
eps_r = 9.7
charge_share = np.max(np.abs(eps_r * eps0_cm * np.gradient(field, x)
                             / (q * ex.density(x))))
band_states = 1.7e19
degeneracy = ex.density(-d) / (2**1.5 * band_states)
breakdown = 2e6
hot_T = 450.0
r = hot_T / T
hot = Catenary(mu_n * r**-2.2, mu_p * r**-2.2, tau * r**1.5, d, J, hot_T)
aniso = Catenary(0.83 * mu_n, mu_p, tau, d, J, T)
leak_share = q * h_emitter * ex.density(-d)**2 / J

print("INPUTS (rough typical 4H-SiC values)")
print(f"temperature = {T:.0f} K; base width 2d = {2*d/um:.0f} um")
print(f"mu_n = {mu_n:.0f}, mu_p = {mu_p:.0f} cm2/Vs; b = {mu_n/mu_p:.3f}")
print(f"lifetime = {tau*1e6:.1f} us; J = {J:.0f} A/cm2")
print("IDEAL MODEL")
print(f"kT = {ex.vt:.5f} eV")
print(f"Dn = {ex.Dn:.3f}, Dp = {ex.Dp:.3f}, Da = {ex.Da:.3f} cm2/s")
print(f"L = {ex.L/um:.2f} um; d/L = {ex.delta:.4f}; B = {ex.B:.4f}")
print(f"tanh(d/L) = {np.tanh(ex.delta):.4f}")
print(f"prefactor J tau/(2qL) = {ex.scale:.3e} cm-3")
print(f"x_min = {ex.x_min/um:.2f} um = {ex.x_min*1e8:.4g} angstrom")
print(f"distance of minimum from cathode = {(d-ex.x_min)/um:.2f} um")
print(f"n_min = {ex.n_min:.3e} cm-3 = {ex.n_min*1e-24:.3e} angstrom-3")
print(f"n at anode edge = {ex.density(-d):.3e} cm-3")
print(f"n at centre = {ex.density(0.0):.3e} cm-3")
print(f"n at cathode edge = {ex.density(d):.3e} cm-3")
print(f"mean n = {J*tau/(2*q*d):.3e} cm-3")
print(f"charge share on anode side of minimum = {mu_n/(mu_n+mu_p):.4f}")
print(f"edge slope ratio, numerical = {slope_ratio:.3f}")
print("LIMITS (same mobilities, other lifetimes)")
for name, limit in (("thin", thin_limit), ("thick", thick_limit)):
    print(f"{name}: lifetime = {cases[name][2]*1e6:.1f} us, "
          f"d/L = {exact[name].delta:.3f}")
    print(f"  x_min numerical = {numeric[name].x_min/um:.2f} um, "
          f"limit = {limit/um:.2f} um")
print(f"fast holes (200, 800 cm2/Vs): x_min = "
      f"{numeric['fast holes'].x_min/um:.2f} um")
print("AGREEMENT, worst of five cases")
print(f"relative profile error = {worst_profile:.1e}")
print(f"position error / d = {worst_position:.1e}")
print("NEGLECTED EFFECTS (rough coefficients)")
print(f"donors = {donors:.1e} cm-3; n_min/donors = {ex.n_min/donors:.1f}")
print(f"emitter coefficient h = {h_emitter:.1e} cm4/s")
print(f"first estimate of anode leakage / J = {leak_share:.3f}")
print(f"radiative = {radiative:.1e} cm3/s; Auger = {auger:.1e} cm6/s")
for name, run in (("doping", doped), ("emitters", leaky),
                  ("radiative+Auger", bright), ("these together", together)):
    print(f"{name}: x_min = {run.x_min/um:.2f} um, "
          f"hole minimum = {run.n_min:.3e} cm-3")
print(f"base voltage = {volt:.4f} V; with drag mobility "
      f"{mu_drag:.0f} cm2/Vs = {volt_drag:.4f} V")
print(f"largest |p-n|/n from space charge = {charge_share:.1e}")
print(f"degeneracy correction at anode edge = {degeneracy:.1e}")
print(f"peak field = {field.max():.1f} V/cm; "
      f"/ rough breakdown field 2 MV/cm = {field.max()/breakdown:.1e}")
print(f"mu_n lowered by 17 % (anisotropy): x_min = {aniso.x_min/um:.2f} um")
print(f"at {hot_T:.0f} K (mu ~ T^-2.2, tau ~ T^1.5): L = {hot.L/um:.2f} um")
print(f"  x_min = {hot.x_min/um:.2f} um, n_min = {hot.n_min:.3e} cm-3")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical 4H-SiC values)
temperature = 300 K; base width 2d = 100 um
mu_n = 900, mu_p = 110 cm2/Vs; b = 8.182
lifetime = 1.0 us; J = 20 A/cm2
IDEAL MODEL
kT = 0.02585 eV
Dn = 23.267, Dp = 2.844, Da = 5.068 cm2/s
L = 22.51 um; d/L = 2.2210; B = 0.7822
tanh(d/L) = 0.9767
prefactor J tau/(2qL) = 2.772e+16 cm-3
x_min = 22.64 um = 2.264e+05 angstrom
distance of minimum from cathode = 27.36 um
n_min = 3.928e+15 cm-3 = 3.928e-09 angstrom-3
n at anode edge = 4.957e+16 cm-3
n at centre = 6.088e+15 cm-3
n at cathode edge = 7.204e+15 cm-3
mean n = 1.248e+16 cm-3
charge share on anode side of minimum = 0.8911
edge slope ratio, numerical = 8.182
LIMITS (same mobilities, other lifetimes)
thin: lifetime = 200.0 us, d/L = 0.157
  x_min numerical = 38.98 um, limit = 39.11 um
thick: lifetime = 0.2 us, d/L = 4.966
  x_min numerical = 10.58 um, limit = 10.58 um
fast holes (200, 800 cm2/Vs): x_min = -18.37 um
AGREEMENT, worst of five cases
relative profile error = 1.3e-10
position error / d = 7.7e-12
NEGLECTED EFFECTS (rough coefficients)
donors = 3.0e+14 cm-3; n_min/donors = 13.1
emitter coefficient h = 1.0e-14 cm4/s
first estimate of anode leakage / J = 0.197
radiative = 1.5e-12 cm3/s; Auger = 7.0e-31 cm6/s
doping: x_min = 23.65 um, hole minimum = 3.681e+15 cm-3
emitters: x_min = 21.24 um, hole minimum = 3.525e+15 cm-3
radiative+Auger: x_min = 22.22 um, hole minimum = 3.808e+15 cm-3
these together: x_min = 22.16 um, hole minimum = 3.197e+15 cm-3
base voltage = 0.2151 V; with drag mobility 2000 cm2/Vs = 0.3040 V
largest |p-n|/n from space charge = 1.1e-05
degeneracy correction at anode edge = 1.0e-03
peak field = 32.7 V/cm; / rough breakdown field 2 MV/cm = 1.6e-05
mu_n lowered by 17 % (anisotropy): x_min = 20.53 um
at 450 K (mu ~ T^-2.2, tau ~ T^1.5): L = 23.92 um
  x_min = 23.75 um, n_min = 7.845e+15 cm-3
every check passed
```
